# Blasius flow over a heated plate when density times viscosity is constant: a program that tests the result

```python
"""
Result under test: for a gas layer on a heated flat plate with
density * viscosity = constant, the coordinate
    Y = integral_0^y (rho/rho_e) dy'
removes the density from the momentum equation, and the similarity variable
    eta = Y sqrt(U/(nu_e x))
then gives the Blasius equation f''' + f f''/2 = 0, with u/U = f'(eta).

Symbols: x along the plate, y height, u and v velocities, rho density,
mu viscosity, nu = mu/rho, subscript e = outer stream, U stream speed,
T temperature (scaled by the stream value in the tests),
theta = (T-Te)/(Tw-Te), Pr Prandtl number, C = rho mu/(rho_e mu_e).
Scaled tests use U = nu_e = rho_e = 1 and a station near x = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.interpolate import CubicSpline

# ---------- inputs of the worked example (SI inside, rough values) ----------
pressure = 100 * const.torr
speed = 3.0
temp_in, temp_wall = 300.0, 950.0
distance = 0.050
visc_in = 18e-6            # nitrogen at the inlet temperature
molar_mass = 28.0e-3       # nitrogen, kg/mol
sutherland = 110.0         # nitrogen, K
PR = 0.7
duct_height = 0.050
growth_rate = 2e-6 / 3600  # GaAs film, m/s
lattice = 5.65e-10         # GaAs cubic cell edge, m
ratio = temp_wall / temp_in

# ---------- symbolic test of the change of coordinate ----------
xs, ys, Ys = sp.symbols("x y Y", positive=True)
Y_of_y = ys + xs * ys**2 / 5           # a density that varies with x and y
rho_s = sp.diff(Y_of_y, ys)
psi = xs * Ys**2 + xs**2 * Ys**3       # deliberately not a solution


def momentum_mismatch(C_of_Y, mu_s):
    """Physical momentum residual minus rho times the transformed one."""
    psi_xy = psi.subs(Ys, Y_of_y)
    u_s = sp.diff(psi_xy, ys) / rho_s
    rhov_s = -sp.diff(psi_xy, xs)
    physical = (rho_s * u_s * sp.diff(u_s, xs) + rhov_s * sp.diff(u_s, ys)
                - sp.diff(mu_s * sp.diff(u_s, ys), ys))
    pY, pYY = sp.diff(psi, Ys), sp.diff(psi, Ys, 2)
    transformed = (pY * sp.diff(pY, xs) - sp.diff(psi, xs) * pYY
                   - sp.diff(C_of_Y * pYY, Ys))
    return sp.cancel(sp.together(
        physical - rho_s * transformed.subs(Ys, Y_of_y)))


assert momentum_mismatch(sp.Integer(1), 1 / rho_s) == 0
assert momentum_mismatch(1 + Ys, (1 + Y_of_y) / rho_s) == 0
assert momentum_mismatch(sp.Integer(1), sp.Integer(1)) != 0

# ---------- Blasius function by scaling and outward integration ----------
ETA_MAX = 15.0


def blasius_rhs(_, s):
    f, fp, fpp, _integral = s
    return [fp, fpp, -0.5 * f * fpp, f]


options = dict(method="DOP853", rtol=1e-12, atol=1e-13)
trial = solve_ivp(blasius_rhs, (0, ETA_MAX), [0, 0, 1, 0], **options)
slope0 = trial.y[1, -1] ** -1.5
eta = np.linspace(0, ETA_MAX, 3001)
f, fp, fpp, f_int = solve_ivp(blasius_rhs, (0, ETA_MAX), [0, 0, slope0, 0],
                              t_eval=eta, **options).y
assert abs(fp[-1] - 1) < 1e-8


def running_integral(grid, values):
    return CubicSpline(grid, values).antiderivative()(grid)


# (f'')**Pr is proportional to exp(-Pr/2 * integral of f)
weight = np.exp(-0.5 * PR * f_int)
weight_sum = running_integral(eta, weight)
theta = 1 - weight_sum / weight_sum[-1]
temp = 1 + (ratio - 1) * theta
height = running_integral(eta, temp)   # y / sqrt(nu_e x / U)

# ---------- original equations evaluated in physical x and y ----------
y = np.linspace(0, 14, 3501)


def similar_fields(eta_grid, speed_grid, temp_grid):
    h = running_integral(eta_grid, temp_grid)
    u_of, t_of = CubicSpline(h, speed_grid), CubicSpline(h, temp_grid)
    return lambda x: (u_of(y / np.sqrt(x)), t_of(y / np.sqrt(x)))


def wavy_fields(x):
    """Prescribed temperature, changing along the plate; Blasius speed."""
    t = 1 + (2 + 0.5 * np.sin(3 * x)) * np.exp(-(y / 3) ** 2)
    Y = running_integral(y, 1 / t)
    return CubicSpline(eta, fp)(Y / np.sqrt(x)), t


def physical_check(fields, viscosity, x=1.0, h=1e-3):
    (u, t), (up, tp), (um, tm) = fields(x), fields(x + h), fields(x - h)
    rho, mu = 1 / t, viscosity(t)
    rho_v = -running_integral(y, (up / tp - um / tm) / (2 * h))
    u_y, t_y = CubicSpline(y, u)(y, 1), CubicSpline(y, t)(y, 1)
    friction = CubicSpline(y, mu * u_y)(y, 1)
    conduction = CubicSpline(y, mu * t_y / PR)(y, 1)
    mom = rho * u * (up - um) / (2 * h) + rho_v * u_y - friction
    heat = rho * u * (tp - tm) / (2 * h) + rho_v * t_y - conduction
    return (np.max(abs(mom)) / np.max(abs(friction)),
            np.max(abs(heat)) / np.max(abs(conduction)),
            mu[0] * u_y[0],
            running_integral(y, rho * u * (1 - u))[-1])


def linear_law(t):
    return t


def constant_law(t):
    return np.ones_like(t)


def sutherland_law(t):
    s = sutherland / temp_in
    return t**1.5 * (1 + s) / (t + s)


wavy = physical_check(wavy_fields, linear_law)
control = physical_check(wavy_fields, constant_law)
heated = physical_check(similar_fields(eta, fp, temp), linear_law)
# tolerances cover finite differences in x and spline derivatives in y
assert wavy[0] < 1e-3 and heated[0] < 1e-3 and heated[1] < 1e-3
assert control[0] > 0.1
for case in (wavy, heated):
    assert abs(case[2] / slope0 - 1) < 1e-3
    assert abs(case[3] / (2 * slope0) - 1) < 1e-3


# ---------- collocation solver with the neglected effects ----------
def solve_layer(law, f_wall=0.0, m=0.0, buoyancy=0.0):
    """Locally similar layer. m = (x/U) dU/dx of the outer stream;
    buoyancy = g sqrt(nu_e x/U)/(2 U^2), heated plate facing upward.
    State: f, f', C f'', theta, C theta', scaled height, and the integral
    of (T/Te - 1) from eta to the outer edge."""
    def rhs(_, s):
        g, gp, q, th, p, hh, deficit = s
        t = 1 + (ratio - 1) * th
        C = law(t) / t
        push = (m * (t - gp**2)
                + buoyancy * t * (deficit + hh * (1 - 1 / t)))
        k = 0.5 * (m + 1)
        return np.vstack([gp, q / C, -k * g * q / C - push, p / C,
                          -PR * k * g * p / C, t, 1 - t])

    def ends(a, b):
        return np.array([a[0] - f_wall, a[1], b[1] - 1, a[3] - 1,
                         b[3], a[5], b[6]])

    pick = slice(0, 2401, 3)
    excess = running_integral(eta, temp - 1)
    guess = np.vstack([f, fp, fpp, theta, -weight / weight_sum[-1],
                       height, excess[-1] - excess])[:, pick]
    out = solve_bvp(rhs, ends, eta[pick], guess, tol=1e-7, max_nodes=20000)
    assert out.status == 0, out.message
    return out.sol


base = solve_layer(linear_law)
base_shear = base(0.0)[2]
assert abs(base_shear - slope0) < 1e-5

real = solve_layer(sutherland_law)
eta_short = np.linspace(0, 12, 2401)
real_state = real(eta_short)
real_check = physical_check(
    similar_fields(eta_short, real_state[1],
                   1 + (ratio - 1) * real_state[3]), sutherland_law)
# looser: second derivatives of a piecewise-cubic collocation solution
assert real_check[0] < 5e-3 and real_check[1] < 5e-3

# ---------- worked example ----------
rho_in = pressure * molar_mass / (const.R * temp_in)
nu_in = visc_in / rho_in
reynolds = speed * distance / nu_in
length = np.sqrt(nu_in * distance / speed)
eta99 = np.interp(0.99, fp, eta)
edge_cold = length * eta99
edge_hot = length * np.interp(eta99, eta, height)
edge_real = length * np.interp(0.99, real_state[1], real_state[5])
shear = visc_in * speed * slope0 / length
theta_area = running_integral(eta, theta)[-1]
displacement = length * running_integral(eta, temp - fp)[-1]

buoy = const.g * length / (2 * speed**2)
shear_buoy = solve_layer(linear_law, buoyancy=buoy)(0.0)[2]
m_duct = 0.5 * displacement / (duct_height - displacement)
shear_duct = solve_layer(linear_law, m=m_duct)(0.0)[2]
crystal_density = 4 * (69.7 + 74.9) * const.atomic_mass / lattice**3
mass_flux = crystal_density * growth_rate
f_wall = 2 * mass_flux * np.sqrt(reynolds) / (rho_in * speed)
shear_growth = solve_layer(linear_law, f_wall=f_wall)(0.0)[2]

visc_wall = visc_in * sutherland_law(ratio)
molecule = molar_mass / const.N_A
free_path = visc_wall / pressure * np.sqrt(
    np.pi * const.k * temp_wall / (2 * molecule))
slip = free_path * shear / (visc_wall * speed)

visc_h2, molar_h2 = 9e-6, 2.0e-3       # hydrogen at the inlet, rough
nu_h2 = visc_h2 * const.R * temp_in / (pressure * molar_h2)
edge_h2 = edge_hot * np.sqrt(nu_h2 / nu_in)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def percent(new, old):
    return 100 * (new / old - 1)


show("Pressure", pressure / const.torr, "Torr")
show("Stream speed", speed, "m/s")
show("Inlet temperature", temp_in, "K")
show("Wall temperature", temp_wall, "K")
show("Distance from leading edge", distance * 1e3, "mm")
show("N2 inlet viscosity", visc_in * 1e6, "uPa s")
show("N2 molar mass", molar_mass * 1e3, "g/mol")
show("N2 Sutherland constant", sutherland, "K")
show("Prandtl number", PR)
show("Inlet density", rho_in, "kg/m3")
show("Inlet kinematic viscosity", nu_in * 1e4, "cm2/s")
show("Reynolds number", reynolds)
show("Length sqrt(nu x/U)", length * 1e3, "mm")
print(f"Blasius f''(0): {slope0:.6f}")
print(f"f''(0) by collocation: {base_shear:.6f}")
show("eta at u = 0.99 U", eta99)
show("Integral of theta over eta", theta_area)
for e in (1.0, 2.0, 3.0, 5.0):
    print(f"eta {e:.0f}: u/U {np.interp(e, eta, fp):.4f},"
          f" T {temp_in * np.interp(e, eta, temp):.1f} K,"
          f" y {1e3 * length * np.interp(e, eta, height):.2f} mm")
show("Layer edge, unheated", edge_cold * 1e3, "mm")
show("Layer edge, heated", edge_hot * 1e3, "mm")
show("Layer edge, heated", edge_hot / const.angstrom, "angstrom")
show("Wall shear", shear / const.torr, "Torr")
show("Wall shear", shear * const.angstrom**3 / const.eV, "eV/angstrom^3")
show("Momentum residual, wavy density", wavy[0])
show("Same, constant viscosity (control)", control[0])
show("Momentum residual, heated plate", heated[0])
show("Energy residual, heated plate", heated[1])
show("Wall shear / f''(0), wavy density", wavy[2] / slope0)
show("Wall shear / f''(0), heated plate", heated[2] / slope0)
show("Momentum thickness / 2f''(0), wavy", wavy[3] / (2 * slope0))
show("C at wall, Sutherland", sutherland_law(ratio) / ratio)
show("Shear change, Sutherland", percent(real_state[2, 0], slope0), "%")
show("Layer edge, Sutherland", edge_real * 1e3, "mm")
show("Momentum residual, Sutherland", real_check[0])
show("Shear change, buoyancy (local estimate)", percent(shear_buoy, base_shear), "%")
show("Displacement thickness", displacement * 1e3, "mm")
show("Fixed duct height", duct_height * 1e3, "mm")
show("Duct exponent m, from unaccelerated layer", m_duct)
show("Shear change, fixed duct (one-pass local overestimate)", percent(shear_duct, base_shear), "%")
show("GaAs growth rate", growth_rate * 3600 * 1e9, "nm/h")
show("GaAs cell edge", lattice / const.angstrom, "angstrom")
show("GaAs density", crystal_density / 1e3, "g/cm3")
show("Growth suction f(0)", f_wall)
show("Shear change, growth (local estimate)", percent(shear_growth, base_shear), "%")
show("Mean free path at wall", free_path * 1e9, "nm")
show("Slip speed / U", slip)
show("Heated edge / distance, N2", edge_hot / distance)
show("Reynolds number, H2", speed * distance / nu_h2)
show("Heated edge / distance, H2", edge_h2 / distance)
print("verified")
```

Output:

```
Pressure: 100 Torr
Stream speed: 3 m/s
Inlet temperature: 300 K
Wall temperature: 950 K
Distance from leading edge: 50 mm
N2 inlet viscosity: 18 uPa s
N2 molar mass: 28 g/mol
N2 Sutherland constant: 110 K
Prandtl number: 0.7
Inlet density: 0.1497 kg/m3
Inlet kinematic viscosity: 1.203 cm2/s
Reynolds number: 1247
Length sqrt(nu x/U): 1.416 mm
Blasius f''(0): 0.332057
f''(0) by collocation: 0.332057
eta at u = 0.99 U: 4.91
Integral of theta over eta: 1.959
eta 1: u/U 0.3298, T 760.7 K, y 4.04 mm
eta 2: u/U 0.6298, T 583.5 K, y 7.20 mm
eta 3: u/U 0.8460, T 442.9 K, y 9.60 mm
eta 5: u/U 0.9915, T 316.5 K, y 13.04 mm
Layer edge, unheated: 6.952 mm
Layer edge, heated: 12.9 mm
Layer edge, heated: 1.29e+08 angstrom
Wall shear: 9.499e-05 Torr
Wall shear: 7.905e-14 eV/angstrom^3
Momentum residual, wavy density: 3.048e-06
Same, constant viscosity (control): 0.7638
Momentum residual, heated plate: 4.935e-06
Energy residual, heated plate: 4.457e-06
Wall shear / f''(0), wavy density: 1
Wall shear / f''(0), heated plate: 1
Momentum thickness / 2f''(0), wavy: 1
C at wall, Sutherland: 0.6883
Shear change, Sutherland: -10.36 %
Layer edge, Sutherland: 11.5 mm
Momentum residual, Sutherland: 6.277e-06
Shear change, buoyancy (local estimate): 5.193 %
Displacement thickness: 8.444 mm
Fixed duct height: 50 mm
Duct exponent m, from unaccelerated layer: 0.1016
Shear change, fixed duct (one-pass local overestimate): 121.4 %
GaAs growth rate: 2000 nm/h
GaAs cell edge: 5.65 angstrom
GaAs density: 5.325 g/cm3
Growth suction f(0): 0.0004654
Shear change, growth (local estimate): 0.0507 %
Mean free path at wall: 1959 nm
Slip speed / U: 0.0002108
Heated edge / distance, N2: 0.258
Reynolds number, H2: 178.2
Heated edge / distance, H2: 0.6827
verified
```
